# Sublimation Pressure of a Rigid Nonlinear Molecule from a Classical Harmonic Crystal: test program

```python
"""
Sublimation pressure of rigid nonlinear molecules, classical harmonic crystal:
    p = m^(3/2) (Ia Ib Ic)^(1/2) w^6 / (pi sigma (kT)^2) * exp(-E/kT)
m: molecular mass; Ia, Ib, Ic: principal moments of inertia; sigma: rotational
symmetry number; w: geometric mean angular frequency of the lattice modes (six
per molecule); E: energy per molecule from the static crystal to molecules at
rest. The formula is tested against quantum level sums, a coupled crystal of
rigid bodies, and a direct integral over all molecular orientations.
Example: W(CO)6 with rough typical lattice parameters.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar

kB, h, hbar, eV = const.k, const.h, const.hbar, const.eV
torr, amu = const.torr, const.atomic_mass

# ---------- molecule: octahedral W(CO)6, rough bond lengths ----------
mass_W, mass_C, mass_O = 183.84, 12.011, 15.999      # u
bond_WC, bond_CO = 2.06e-10, 1.15e-10                # m
axes = np.vstack([np.eye(3), -np.eye(3)])
positions = np.vstack([np.zeros((1, 3)), bond_WC * axes,
                       (bond_WC + bond_CO) * axes])
masses = np.array([mass_W] + [mass_C] * 6 + [mass_O] * 6) * amu
M = masses.sum()


def inertia_tensor(m, r):
    return sum(mi * (ri @ ri * np.eye(3) - np.outer(ri, ri))
               for mi, ri in zip(m, r))


moments = np.linalg.eigvalsh(inertia_tensor(masses, positions))
I_top = moments.mean()
assert np.ptp(moments) < 1e-10 * I_top               # spherical top

# proper rotations that map the set of ligand directions onto itself
rotations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        R = np.zeros((3, 3))
        R[range(3), perm] = signs
        if np.linalg.det(R) > 0:
            moved = axes @ R.T
            if all(np.min(np.linalg.norm(axes - v, axis=1)) < 1e-12
                   for v in moved):
                rotations.append(R)
sigma = len(rotations)
angles = [np.arccos(np.clip((np.trace(R) - 1) / 2, -1, 1)) for R in rotations]

# ---------- rough crystal parameters ----------
E = 0.80 * eV
wavenumbers = np.array([30., 35., 40., 40., 45., 50.])   # cm^-1
omega = 2 * np.pi * const.c * 100 * wavenumbers
omega_trans, omega_lib = omega[:3], omega[3:]
T_source = 340.0


def p_classical(T):
    return (M**1.5 * np.sqrt(np.prod(moments)) * np.prod(omega)
            / (np.pi * sigma * (kB * T)**2) * np.exp(-E / (kB * T)))


# ---------- quantum road: explicit sums over energy levels ----------
def box_density(T, L=300e-9):
    """Translational partition function per volume from box levels."""
    a = h**2 / (8 * M * L**2 * kB * T)
    n = np.arange(1, int(7 / np.sqrt(a)))
    return (np.exp(-a * n**2.0).sum() / L)**3


def rotor_sum(T):
    """Rotor levels allowed for spin-zero C and O nuclei (fully symmetric)."""
    theta = hbar**2 / (2 * I_top * kB * T)
    J = np.arange(0, int(8 / np.sqrt(theta)))
    count = np.zeros(len(J))
    for phi in angles:
        if phi < 1e-9:
            count += 2 * J + 1
        else:
            count += np.sin((J + 0.5) * phi) / np.sin(phi / 2)
    count /= len(angles)
    return np.sum((2 * J + 1) * count * np.exp(-theta * J * (J + 1.0)))


def ln_p_quantum(T):
    x = hbar * omega / (kB * T)
    return (np.log(kB * T * box_density(T) * rotor_sum(T))
            + np.log(2 * np.sinh(x / 2)).sum() - E / (kB * T))


kT = kB * T_source
q_tr = (2 * np.pi * M * kT / h**2)**1.5
q_rot = (np.sqrt(np.pi) / sigma * (8 * np.pi**2 * kT / h**2)**1.5
         * np.sqrt(np.prod(moments)))
assert abs(box_density(T_source) / q_tr - 1) < 1e-4
q_rot_sum = rotor_sum(T_source)
assert abs(q_rot_sum / q_rot - 1) < 1e-4

x_modes = hbar * omega / kT
quantum_factor = np.exp(ln_p_quantum(T_source)) / p_classical(T_source)
quantum_series = np.exp(np.sum(x_modes**2) / 24)
assert abs(quantum_factor / quantum_series - 1) < 2e-4

# exponent of T in the prefactor, taken where quantum effects are small
T1, T2 = 1000.0, 2000.0
exponent = ((ln_p_quantum(T2) + E / (kB * T2))
            - (ln_p_quantum(T1) + E / (kB * T1))) / np.log(T2 / T1)
assert abs(exponent + 2) < 3e-3

# heat of sublimation from the slope of the quantum pressure
dT = 1.0
heat_quantum = kB * T_source**2 * (ln_p_quantum(T_source + dT)
                                   - ln_p_quantum(T_source - dT)) / (2 * dT)
heat_formula = E - 2 * kT
assert abs(heat_quantum - heat_formula) < 0.03 * kT


# ---------- asymmetric rotor: three different moments, sigma = 1 and 2 ------
def asymmetric_sums(X, Y, Z, t, Jmax=45):
    total = even = 0.0
    for J in range(Jmax + 1):
        K = np.arange(-J, J + 1)
        jj = J * (J + 1.0)
        H = np.diag((X + Y) / 2 * (jj - K**2) + Z * K**2)
        if J > 0:
            k0 = K[:-2]
            off = (X - Y) / 4 * np.sqrt((jj - k0 * (k0 + 1))
                                        * (jj - (k0 + 1) * (k0 + 2)))
            H += np.diag(off, 2) + np.diag(off, -2)
        total += (2 * J + 1) * np.exp(-np.linalg.eigvalsh(H) / t).sum()
        keep = np.where(K % 2 == 0)[0]
        even += (2 * J + 1) * np.exp(
            -np.linalg.eigvalsh(H[np.ix_(keep, keep)]) / t).sum()
    return total, even


rot_consts, t_rot = (3.0, 1.0, 2.0), 60.0
q_all, q_even = asymmetric_sums(*rot_consts, t_rot)
q_asym_classical = np.sqrt(np.pi * t_rot**3 / np.prod(rot_consts))
assert abs(q_all / q_asym_classical - 1) < 0.01      # leading term in 1/T
assert abs(q_even / q_all - 0.5) < 1e-3              # twofold axis

# ---------- coupled crystal of rigid bent molecules, model units ----------
atoms = np.array([[0, 0, 0], [0.25, 0.15, 0.05], [-0.2, 0.2, -0.05]])
half_shell = [np.array(v) for v in itertools.product([-1, 0, 1], repeat=3)
              if v > (0, 0, 0)]


def crystal(atom_masses):
    """Zero modes at q=0, mean frequency, and pressure prefactor at kT=1."""
    am = np.array(atom_masses, float)
    r = atoms - am @ atoms / am.sum()
    mass_matrix = np.zeros((6, 6))
    mass_matrix[:3, :3] = am.sum() * np.eye(3)
    mass_matrix[3:, 3:] = inertia_tensor(am, r)
    bonds = []
    for cell in half_shell:
        for ri in r:
            for rj in r:
                d = cell + rj - ri
                n = d / np.linalg.norm(d)
                bi = np.concatenate([n, np.cross(ri, n)])
                bj = np.concatenate([n, np.cross(rj, n)])
                bonds.append((np.exp(-2 * d @ d), cell, bi, bj))
    stiff = np.array([b[0] for b in bonds])
    cells = np.array([b[1] for b in bonds])
    Bi = np.array([b[2] for b in bonds])
    Bj = np.array([b[3] for b in bonds])

    def squares(q):
        w = Bj * np.exp(1j * cells @ q)[:, None] - Bi
        return eigh((w.conj() * stiff[:, None]).T @ w, mass_matrix,
                    eigvals_only=True)

    at_zero = squares(np.zeros(3))
    n_zero = int(np.sum(np.abs(at_zero) < 1e-10 * at_zero.max()))
    grid = 2 * np.pi * (np.arange(6) + 0.5) / 6
    logs = [0.5 * np.log(squares(np.array(q)))
            for q in itertools.product(grid, repeat=3)]
    mean_freq = np.exp(np.mean(logs))
    prefactor = (am.sum()**1.5 * np.sqrt(np.linalg.det(mass_matrix[3:, 3:]))
                 * mean_freq**6 / np.pi)
    return n_zero, mean_freq, prefactor


zero_a, freq_a, pre_a = crystal([16, 1, 1])
zero_b, freq_b, pre_b = crystal([16, 2, 3])
assert zero_a == 3 and zero_b == 3
assert abs(freq_b / freq_a - 1) > 0.05               # frequencies do change
assert abs(pre_b / pre_a - 1) < 1e-8                 # pressure does not

# ---------- direct integral over all orientations in a cubic site ----------
lib_mean = np.prod(omega_lib)**(1 / 3)
barrier = I_top * lib_mean**2 / 8


def site_energy(R):
    """Orientation energy with equal minima at every symmetry rotation."""
    return barrier * (3 - sum(R[i][j]**4 for i in range(3) for j in range(3)))


def rotation_matrix(vec):
    angle = np.linalg.norm(vec)
    if angle == 0:
        return np.eye(3)
    x, y, z = vec / angle
    C = np.array([[0, -z, y], [z, 0, -x], [-y, x, 0]])
    return np.eye(3) + np.sin(angle) * C + (1 - np.cos(angle)) * C @ C


step = 2e-3
units = step * np.eye(3)
hessian = np.array([[sum(s * t * site_energy(rotation_matrix(s * a + t * b))
                         for s in (1, -1) for t in (1, -1)) / (4 * step**2)
                     for b in units] for a in units])
assert abs(np.linalg.det(hessian)**(1 / 3) / (I_top * lib_mean**2) - 1) < 1e-3

quarter = np.pi / 2 * np.arange(48) / 48             # fourfold periodic angles
nodes, weights = np.polynomial.legendre.leggauss(200)
beta = np.pi / 2 * (nodes + 1)
al, be, ga = np.meshgrid(quarter, beta, quarter, indexing="ij", sparse=True)
ca, sa, cb, sb = np.cos(al), np.sin(al), np.cos(be), np.sin(be)
cg, sg = np.cos(ga), np.sin(ga)
energy_grid = site_energy([
    [ca * cb * cg - sa * sg, -ca * cb * sg - sa * cg, ca * sb],
    [sa * cb * cg + ca * sg, -sa * cb * sg + ca * cg, sa * sb],
    [-sb * cg, sb * sg, cb]])
measure = (16 * (np.pi / 2 / 48)**2 * np.pi / 2 * weights
           * np.sin(beta))[None, :, None]
assert abs(np.sum(measure * np.ones_like(energy_grid))
           / (8 * np.pi**2) - 1) < 1e-10


def direct_ratio(T):
    """Pressure from the configuration integral over the classical formula."""
    t = kB * T
    z_rot = np.sum(measure * np.exp(-energy_grid / t))
    z_pos = np.prod(np.sqrt(2 * np.pi * t / (M * omega_trans**2)))
    p_direct = t * 8 * np.pi**2 / (z_rot * z_pos) * np.exp(-E / t)
    return p_direct / p_classical(T)


lib_factor = direct_ratio(T_source)
lib_limit = 2 * direct_ratio(T_source / 2) - lib_factor   # removes term in T
assert abs(lib_limit - 1) < 5e-3
assert abs(lib_factor - 1) < 0.1

# ---------- size of neglected effects for the example ----------
gruneisen, bulk_modulus, v_mol = 2.5, 10e9, 0.22e-27      # rough values


def expansion_energy(strain):
    return (0.5 * bulk_modulus * v_mol * strain**2 / kT
            - 6 * gruneisen * np.log(1 + strain))


relaxed = minimize_scalar(expansion_energy, bounds=(0, 0.3), method="bounded",
                          options={"xatol": 1e-9})
expansion_factor = np.exp(relaxed.fun)
expansion_formula = -(6 * gruneisen * kT)**2 / (2 * bulk_modulus * v_mol * kT)
assert abs(relaxed.fun / expansion_formula - 1) < 0.1

p_source = p_classical(T_source)
pair_depth = E / 6                        # twelve neighbours, shared bonds
pair_distance = (np.sqrt(2) * v_mol)**(1 / 3)


def mayer(s):
    return (np.exp(-pair_depth / kT * (s**-12 - 2 * s**-6)) - 1) * s**2


virial = -2 * np.pi * pair_distance**3 * quad(
    mayer, 0.05, 30, points=[0.8, 0.9, 1.0, 1.2, 1.5, 3], limit=400)[0]
vapour_shift = -virial * p_source / kT

total_pressure = 50 * torr
solid_shift = total_pressure * v_mol / kT

bend_gas, stiffening = 80.0, 1.02         # cm^-1, rough; nine soft bends
x_bend = h * const.c * 100 * bend_gas / kT
bend_factor = (np.sinh(stiffening * x_bend / 2) / np.sinh(x_bend / 2))**9

zero_point = 0.5 * hbar * omega.sum()
zero_point_error = np.exp(zero_point / kT)
lib_angle = np.degrees(np.sqrt(kT / (I_top * lib_mean**2)))

# ---------- delivery by a saturated carrier gas ----------
carrier = 100.0                           # sccm at 273.15 K and 1 atm
precursor = carrier * p_source / (total_pressure - p_source)
mol_per_scc = const.atm * 1e-6 / (const.R * 273.15)
mg_per_min = precursor * mol_per_scc * M * const.N_A * 1e6

# ---------- output ----------
print("INPUTS (rough values for W(CO)6)")
print(f"atomic masses W, C, O = {mass_W}, {mass_C}, {mass_O} u")
print(f"bonds W-C, C-O = {bond_WC*1e9:.3f}, {bond_CO*1e9:.3f} nm")
print(f"static sublimation energy E = {E/eV:.2f} eV")
print("translational modes =", wavenumbers[:3], "cm^-1")
print("librational modes =", wavenumbers[3:], "cm^-1")
print("MOLECULE AND VAPOUR")
print(f"molecular mass = {M/amu:.2f} u = {M:.4e} kg")
print(f"moment of inertia = {I_top:.4e} kg m^2")
print(f"symmetry number = {sigma}")
print(f"source temperature = {T_source:.0f} K, kT = {kT/eV:.5f} eV")
print(f"q_tr/V at source = {q_tr:.4e} m^-3")
print(f"q_rot classical = {q_rot:.5e}, level sum = {q_rot_sum:.5e}")
print("PRESSURE")
print(f"geometric mean mode = {np.prod(wavenumbers)**(1/6):.2f} cm^-1")
print(f"mean angular frequency = {np.prod(omega)**(1/6):.4e} s^-1")
print(f"prefactor at source = {p_source*np.exp(E/kT)/torr:.4e} Torr")
print(f"exp(-E/kT) at source = {np.exp(-E/kT):.4e}")
for T in (300.0, 320.0, 340.0, 360.0):
    print(f"p({T:.0f} K) = {p_classical(T)/torr:.4f} Torr")
print(f"p at source = {p_source:.2f} Pa")
print(f"prefactor ratio 360 K / 300 K = {(300/360)**2:.3f}")
print(f"heat E-2kT = {heat_formula/eV:.4f} eV"
      f" = {heat_formula*const.N_A/1e3:.2f} kJ/mol")
print(f"heat from quantum sums = {heat_quantum/eV:.4f} eV")
print(f"d ln p/dT = {100*heat_formula/(kT*T_source):.2f} % per K")
print("TESTS")
print(f"prefactor exponent, quantum sums = {exponent:.4f}")
print(f"asymmetric rotor sum/classical = {q_all/q_asym_classical:.4f}")
print(f"twofold axis, allowed fraction = {q_even/q_all:.5f}")
print(f"coupled crystal: zero modes at q=0 = {zero_a}")
print(f"new masses: frequency ratio = {freq_b/freq_a:.4f}")
print(f"new masses: pressure ratio = {pre_b/pre_a:.8f}")
print(f"orientation integral, low-T limit = {lib_limit:.4f}")
print("NEGLECTED EFFECTS AT SOURCE (factor on p)")
print(f"largest h nu/kT = {x_modes.max():.3f}")
print(f"quantum lattice motion = {quantum_factor:.5f}")
print(f"series exp(sum x^2/24) = {quantum_series:.5f}")
print(f"zero-point energy = {zero_point/eV:.5f} eV")
print(f"error if E is zero-point corrected = {zero_point_error:.3f}")
print(f"rms libration per axis = {lib_angle:.2f} degrees")
print(f"anharmonic libration = {lib_factor:.4f}")
print(f"Gruneisen = {gruneisen}, bulk modulus = {bulk_modulus/1e9:.0f} GPa")
print(f"volume per molecule = {v_mol*1e27:.2f} nm^3")
print(f"thermal volume strain = {100*relaxed.x:.2f} %")
print(f"thermal expansion, if static-crystal modes = {expansion_factor:.3f}")
print(f"second virial coefficient = {virial*1e27:.1f} nm^3")
print(f"vapour imperfection, shift of ln p = {vapour_shift:.1e}")
print(f"carrier pressure on solid, ln p shift = {solid_shift:.1e}")
print(f"nine {bend_gas:.0f} cm^-1 bends, 2 % stiffer = {bend_factor:.3f}")
print(f"all lattice modes 10 % higher = {1.1**6:.3f}")
print(f"E lower by 0.02 eV = {np.exp(0.02*eV/kT):.3f}")
print("DELIVERY")
print(f"carrier = {carrier:.0f} sccm, total = {total_pressure/torr:.0f} Torr")
print(f"precursor = {precursor:.3f} sccm = {mg_per_min:.2f} mg/min")
print("verified")
```

Printed output:

```
INPUTS (rough values for W(CO)6)
atomic masses W, C, O = 183.84, 12.011, 15.999 u
bonds W-C, C-O = 0.206, 0.115 nm
static sublimation energy E = 0.80 eV
translational modes = [30. 35. 40.] cm^-1
librational modes = [40. 45. 50.] cm^-1
MOLECULE AND VAPOUR
molecular mass = 351.90 u = 5.8434e-25 kg
moment of inertia = 1.4335e-44 kg m^2
symmetry number = 24
source temperature = 340 K, kT = 0.02930 eV
q_tr/V at source = 7.7776e+33 m^-3
q_rot classical = 9.83196e+04, level sum = 9.83217e+04
PRESSURE
geometric mean mode = 39.47 cm^-1
mean angular frequency = 7.4345e+12 s^-1
prefactor at source = 5.8442e+11 Torr
exp(-E/kT) at source = 1.3858e-12
p(300 K) = 0.0273 Torr
p(320 K) = 0.1659 Torr
p(340 K) = 0.8099 Torr
p(360 K) = 3.2928 Torr
p at source = 107.98 Pa
prefactor ratio 360 K / 300 K = 0.694
heat E-2kT = 0.7414 eV = 71.53 kJ/mol
heat from quantum sums = 0.7410 eV
d ln p/dT = 7.44 % per K
TESTS
prefactor exponent, quantum sums = -2.0009
asymmetric rotor sum/classical = 1.0054
twofold axis, allowed fraction = 0.50000
coupled crystal: zero modes at q=0 = 3
new masses: frequency ratio = 0.7817
new masses: pressure ratio = 1.00000000
orientation integral, low-T limit = 1.0005
NEGLECTED EFFECTS AT SOURCE (factor on p)
largest h nu/kT = 0.212
quantum lattice motion = 1.00737
series exp(sum x^2/24) = 1.00738
zero-point energy = 0.01488 eV
error if E is zero-point corrected = 1.662
rms libration per axis = 3.88 degrees
anharmonic libration = 0.9664
Gruneisen = 2.5, bulk modulus = 10 GPa
volume per molecule = 0.22 nm^3
thermal volume strain = 3.10 %
thermal expansion, if static-crystal modes = 0.792
second virial coefficient = -35.0 nm^3
vapour imperfection, shift of ln p = 8.1e-04
carrier pressure on solid, ln p shift = 3.1e-04
nine 80 cm^-1 bends, 2 % stiffer = 1.197
all lattice modes 10 % higher = 1.772
E lower by 0.02 eV = 1.979
DELIVERY
carrier = 100 sccm, total = 50 Torr
precursor = 1.646 sccm = 25.85 mg/min
verified
```
